# Emittance of a Symmetric Breit-Wigner Resonance: Capacitive and Inductive Response

## 1. A case that can be seen through

Take a conductor that transmits every electron, but only after a delay $\tau$. Let $w_1(t)$ and $w_2(t)$ be small, slow shifts of the electron potential energy in the left and right leads. One spinless channel carries a number current $dE/2\pi$ per energy interval, in atomic units ($\hbar=e=m_e=1$). The current entering from the left therefore changes at once by $w_1(t)/2\pi$. The current leaving to the left was injected on the right a time $\tau$ earlier, so it changes by $w_2(t-\tau)/2\pi$. With $w_1=w/2$ and $w_2=-w/2$, the net current from the left lead is

$$I_1(t)=\frac{1}{4\pi}\,[\,w(t)+w(t-\tau)\,].$$

For a signal proportional to $e^{-i\omega t}$ the ratio of current to drive is

$$Y=\frac{1+e^{i\omega\tau}}{4\pi}\simeq\frac{1}{2\pi}+\frac{i\omega\tau}{4\pi}.$$

The **emittance** $E$ is defined by

$$Y(\omega)=G-i\omega E+O(\omega^2).\tag{1}$$

A capacitor has $Y=-i\omega C$, so $E>0$ is capacitive and $E<0$ inductive. Here $E=-\tau/4\pi$: the current lags because half of its change arrives late. The phase of a resonance of width $\Gamma$ gives $\tau=2/\Gamma$ at its centre (section 3), hence $E=-1/(2\pi\Gamma)$. The single-delay picture matches a resonance only to first order in $\omega$: after a voltage step the current into a resonant level rises smoothly from zero rather than in two jumps.

Away from the centre some electrons are reflected. They enter at once but return late to the lead they came from, which acts the other way. The balance is

$$\boxed{E=\frac N4(1-2T)=\frac{T(1-2T)}{2\pi\Gamma}}\tag{2}$$

where $T$ is the transmission and $N$ the density of states of the resonance, both at the Fermi energy. The response is capacitive for $T<1/2$ and inductive for $T>1/2$.

Equation (2) holds for one spinless level with equal couplings, both tunnelling and capacitive, to two leads, zero temperature, $\omega\ll\Gamma$, first order in the drive, one uniform potential in the well, and negligible geometric capacitance. Currents are number currents and drives are electron energies. Passing to charge current and voltage reverses both signs and leaves $Y$ unchanged.

## 2. Scattering matrix

The level has energy $E_0$, potential shift $u(t)$, amplitude $d$ and partial widths $\Gamma_1,\Gamma_2$, with $\Gamma=\Gamma_1+\Gamma_2$. Waves $a_\alpha$ arrive from lead $\alpha$ and waves $b_\alpha$ leave:

$$i\dot d=(E_0+u-i\Gamma/2)\,d+\sum_\alpha\sqrt{\Gamma_\alpha}\,a_\alpha,\qquad b_\alpha=a_\alpha-i\sqrt{\Gamma_\alpha}\,d.\tag{3}$$

The widths are taken independent of energy. The model conserves particles, since both $d|d|^2/dt$ and $\sum_\alpha(|a_\alpha|^2-|b_\alpha|^2)$ equal

$$-\Gamma|d|^2+2\sum_\alpha\sqrt{\Gamma_\alpha}\,\mathrm{Im}(d^*a_\alpha).$$

For $u=0$ and a unit wave of energy $\mathcal E$ from lead $\beta$, $\dot d=-i\mathcal E d$ gives $d=\sqrt{\Gamma_\beta}/(\varepsilon+i\Gamma/2)$, with $\varepsilon=\mathcal E-E_0$. Therefore

$$s_{\alpha\beta}=\delta_{\alpha\beta}-\frac{i\sqrt{\Gamma_\alpha\Gamma_\beta}}{\varepsilon+i\Gamma/2}.\tag{4}$$

For equal widths put $g=\Gamma_1=\Gamma_2=\Gamma/2$. Then

$$s_{11}=\frac{\varepsilon}{\varepsilon+ig},\qquad s_{21}=\frac{-ig}{\varepsilon+ig},\qquad T=\frac{g^2}{\varepsilon^2+g^2},\qquad R=1-T.\tag{5}$$

## 3. Response to a lead potential

Let lead $\beta$ have the potential energy $w_\beta\cos\omega t$. Its incoming wave acquires the phase factor $e^{-i(w_\beta/\omega)\sin\omega t}$. To first order in $w_\beta$,

$$a_\beta=e^{-i\mathcal Et}\left[1+\frac{w_\beta}{2\omega}\left(e^{-i\omega t}-e^{i\omega t}\right)\right].$$

Each component scatters at its own energy. The part of $|b_\alpha|^2$ proportional to $e^{-i\omega t}$ has the coefficient

$$\frac{w_\beta}{2\omega}\,[F(\mathcal E+\omega)-F(\mathcal E)],\qquad F(\mathcal E)=s^*_{\alpha\beta}(\mathcal E-\omega)\,s_{\alpha\beta}(\mathcal E).$$

The incoming flux $|a_\beta|^2$ stays at 1. A real signal $\mathrm{Re}(I_\omega e^{-i\omega t})$ has an amplitude twice this coefficient, and outgoing flux counts negatively. Summing over the filled states gives

$$G_{\alpha\beta}(\omega)=-\frac{1}{2\pi\omega}\int_{-\infty}^{E_F}[F(\mathcal E+\omega)-F(\mathcal E)]\,d\mathcal E.$$

The integral of the difference leaves only its two ends. The upper end gives $\int_{E_F}^{E_F+\omega}F\,d\mathcal E$. Far below the resonance $F\to\delta_{\alpha\beta}$, so the lower end gives $-\omega\delta_{\alpha\beta}$. Hence

$$G_{\alpha\beta}(\omega)=\frac{1}{2\pi\omega}\int_{E_F}^{E_F+\omega}[\delta_{\alpha\beta}-s^*_{\alpha\beta}(\mathcal E-\omega)s_{\alpha\beta}(\mathcal E)]\,d\mathcal E.\tag{6}$$

Now expand about the midpoint $\mathcal E_m=\mathcal E-\omega/2$, which runs symmetrically from $E_F-\omega/2$ to $E_F+\omega/2$:

$$s^*(\mathcal E_m-\tfrac\omega2)\,s(\mathcal E_m+\tfrac\omega2)=|s|^2+\tfrac\omega2(s^*s'-s\,s'^*)+O(\omega^2)=|s|^2+i\omega\,\mathrm{Im}(s^*s')+O(\omega^2).$$

Terms linear in $\mathcal E_m-E_F$ integrate to zero. Thus

$$G_{\alpha\beta}=\frac{\delta_{\alpha\beta}-|s_{\alpha\beta}|^2}{2\pi}-i\omega N_{\alpha\beta}+O(\omega^2),\qquad N_{\alpha\beta}=\frac{1}{2\pi}\mathrm{Im}(s^*_{\alpha\beta}s'_{\alpha\beta}).\tag{7}$$

The $N_{\alpha\beta}$ are partial densities of states. For $s=|s|e^{i\varphi}$ they equal $|s|^2\varphi'/2\pi$. In numerical work $\mathrm{Im}(s^*s')$ is the safer form, because the phase of $s_{11}$ is undefined at $\varepsilon=0$, where $s_{11}$ vanishes.

Both elements in (5) have the denominator $\varepsilon+ig$ and a numerator of constant phase on either side of the resonance. Their phase derivative is therefore

$$\varphi'=-\mathrm{Im}\frac{1}{\varepsilon+ig}=\frac{g}{\varepsilon^2+g^2}.$$

At the centre this is $1/g=2/\Gamma$, the delay used in section 1. Summing the four partial densities,

$$N=\frac{\varphi'}{2\pi}(2R+2T)=\frac{\varphi'}{\pi}=\frac{2T}{\pi\Gamma},\qquad N_{11}=\frac{RN}{2},\qquad N_{12}=N_{21}=\frac{TN}{2}.\tag{8}$$

## 4. Response of the well and current conservation

The potential $u$ of the well must be found as well. It is treated here as a mean field, set by all the charge in the well; section 6 states where this fails for a single level. If both leads and the well are shifted together, every amplitude in (3) gains the same time-dependent phase and no current changes. The response to $u$ is thus minus the sum of the responses to the leads:

$$-\sum_\beta G_{\alpha\beta}=+i\omega N_\alpha+O(\omega^2),\qquad N_\alpha=\sum_\beta N_{\alpha\beta}.$$

The zero-frequency terms cancel because $\sum_\beta|s_{\alpha\beta}|^2=1$.

Let capacitances $C_1,C_2$ join the well to the leads, with $C=C_1+C_2$. They add displacement currents $-i\omega C_\alpha(w_\alpha-u)$. Drive lead 1 alone, $w_2=0$. The total current from both leads must vanish:

$$-i\omega[N_1w_1-Nu+C_1(w_1-u)-C_2u]=0\quad\Rightarrow\quad \frac{u}{w_1}=\frac{C_1+N_1}{C+N}.\tag{9}$$

Here $N_{11}+N_{21}=N_1$ was used, which holds because $N_{12}=N_{21}$. The order-$\omega$ part of the current from lead 1 contains $N_{11}w_1$, $-N_1u$ and $C_1(w_1-u)$, so

$$E=N_{11}+C_1-\frac{(C_1+N_1)^2}{C+N}.\tag{10}$$

**Negligible capacitance.** For $C_1,C_2\to0$ and equal widths, $N_1=N/2$ and $u=w_1/2$. Then

$$E=\frac{(1-T)N}{2}-\frac N4=\frac N4(1-2T),$$

which is (2) after inserting $N=2T/(\pi\Gamma)$.

**Equal finite capacitances.** With $C_1=C_2$, the fraction in (10) is $(C_1+N/2)^2/(2C_1+N)=(C_1+N/2)/2$. Hence $E=\tfrac N4(1-2T)+\tfrac{C_1}{2}$. The two geometric capacitors in series simply add. Their neglect requires $C_1/2\ll1/(2\pi\Gamma)$ near the peak, and a stricter condition near the sign change and far from resonance, where the resonant term vanishes.

## 5. The same result from symmetry

Drive the leads oppositely, $w_1=w/2$ and $w_2=-w/2$. In a mirror-symmetric structure the linear change of the well potential must then vanish. The current from lead 1 gives directly

$$E=\frac{N_{11}-N_{12}}{2}=\frac N4(R-T).\tag{11}$$

Electrons that return late to the lead they came from contribute with positive sign; those that arrive late from the other lead contribute with negative sign. The two contributions balance when $R=T$. The total charge of the well does not change, since what one lead adds the other removes.

This route also covers a symmetric scatterer with an even and an odd level, provided its internal potential stays uniform. Let the parity channels have scattering factors $e^{2i\theta_e}$ and $e^{2i\theta_o}$. Then

$$s_{11}=e^{i(\theta_e+\theta_o)}\cos(\theta_e-\theta_o),\qquad s_{21}=ie^{i(\theta_e+\theta_o)}\sin(\theta_e-\theta_o).$$

Both phases have the derivative $\theta_e'+\theta_o'$, so (11) follows again. A neighbouring level moves the energy of the sign change, but not its transmission. An opposite bias can, however, polarise the inside of a real two-level structure, and that effect is left out.

## 6. Unequal barriers

The value one half belongs to equal widths. In general write $\gamma_\alpha=\Gamma_\alpha/\Gamma$ and $\eta=(\Gamma_2-\Gamma_1)/2$. Then $s_{11}=(\varepsilon+i\eta)/(\varepsilon+i\Gamma/2)$ and $N=\Gamma/[2\pi(\varepsilon^2+\Gamma^2/4)]$. The numerator of $s_{11}$ now has a varying phase, which contributes $-\eta/(\varepsilon^2+\eta^2)$ to $\varphi'$. Multiplying by $|s_{11}|^2/2\pi$,

$$N_{11}=-\frac{\eta N}{\Gamma}+\frac{(1-T)N}{2}=N\left(\gamma_1-\frac T2\right),$$

where $-\eta/\Gamma=(\gamma_1-\gamma_2)/2$ and $\gamma_1+\gamma_2=1$. Since $N_{12}=TN/2$, $N_1=\gamma_1N$. For vanishing capacitance (10) becomes

$$E=N\left(\gamma_1-\gamma_1^2-\frac T2\right)=\frac N4(T_{\rm pk}-2T),\qquad T_{\rm pk}=4\gamma_1\gamma_2.\tag{12}$$

In this mean-field treatment the switch occurs at half the peak transmission, and a strongly asymmetric resonance is inductive at its centre although $T$ never reaches one half.

This rule does not carry over to a real single spinless level. Such a level holds at most one electron, which does not repel itself, whereas the mean field lets the level's charge act on itself. Without that self-action, and without a gate, the potential follows the leads alone: $u/w_1=\kappa$ with $\kappa=C_1/C$. Displacement currents also assign a share $\kappa$ of the level's charging current to lead 1. For small capacitances this gives

$$E=N_{11}-2\kappa N_1+\kappa^2N=\frac N4(T_{\rm pk}-2T)+N(\kappa-\gamma_1)^2.$$

The added term can reverse the sign: for $\gamma_1=0.1$ and $\kappa=1/2$ the centre is capacitive. It vanishes when widths and capacitances are both equal, so (2) is unaffected.

## 7. Limits and meaning

**Opaque limit.** Far from resonance $T\to0$ and (2) gives $E\simeq N/4$. Each lead then acts on the well through a density-of-states capacitance $N/2$, and two of these in series give $N/4$. Since $N$ itself falls to zero there, any geometric capacitance dominates in the end.

**Extremes.** The derivative of $T-2T^2$ vanishes at $T=1/4$, where $E=\tfrac18\,(2\pi\Gamma)^{-1}$. At $T=1$, $E=-(2\pi\Gamma)^{-1}$. The inductive extreme is eight times the capacitive one.

**Resonant inductance.** The impedance is $1/Y\simeq1/G+i\omega E/G^2$. A resistor and inductor in series have impedance $\mathcal R-i\omega L$, so $L=-E/G^2$. With $G=1/2\pi$ at the centre, $L=2\pi/\Gamma$ and $L/\mathcal R=1/\Gamma$.

**Voltage step.** Write $I(t)=\int_0^\infty K(t')w(t-t')\,dt'$, so $Y=\int_0^\infty K(t')e^{i\omega t'}dt'$. Comparison with (1) gives $G=\int K\,dt'$ and $E=-\int t'K\,dt'$. After a step of height $w$, once $K$ has decayed, the transferred number is

$$Q(t)=w\int_0^t(t-t')K(t')\,dt'\to w\,(Gt+E).\tag{13}$$

Positive $E$ is a surplus over steady flow, negative $E$ a deficit.

**Temperature.** For equal widths $u/w_1=1/2$ at every energy, so (2) is averaged with $-\partial f/\partial\mathcal E$, $f$ being the Fermi function. The sign then changes where $\langle T\rangle=2\langle T^2\rangle$. Because $\langle T^2\rangle\ge\langle T\rangle^2$, this requires $\langle T\rangle\le1/2$: thermal smearing lowers the mean transmission at the switch. With $x=\varepsilon/g$,

$$\int_{-\infty}^{\infty}T(1-2T)\,d\varepsilon=g\left[\int\frac{dx}{1+x^2}-2\int\frac{dx}{(1+x^2)^2}\right]=g\left[\pi-2\cdot\frac\pi2\right]=0.$$

For $k_BT_{\rm el}\gg\Gamma$, with $T_{\rm el}$ the electron temperature, the weight is nearly constant across the resonance and the leading emittance cancels.

## 8. Worked example: a small quantum dot

In SI units (2) reads $E=e^2T(1-2T)/(2\pi\Gamma)$, with $\Gamma$ in joules. Take $\Gamma=0.1$ meV. The prefactor is

$$\frac{e^2}{2\pi\Gamma}=\frac{1.602\times10^{-19}\ \mathrm C}{2\pi\times10^{-4}\ \mathrm V}=255\ \mathrm{aF}.$$

| Detuning (meV) | $T$ | $E$ (aF) |
|---|---|---|
| 0 | 1.00 | −255 |
| 0.025 | 0.80 | −122 |
| 0.050 | 0.50 | 0 |
| 0.087 | 0.25 | +31.9 |
| 0.150 | 0.10 | +20.4 |

For instance, $T=0.8$ gives $0.8\times(-0.6)\times255=-122$ aF. The peak is $-4.33\times10^4$ in atomic units. On resonance $G=e^2/h=38.7$ µS, $L=170$ nH and $L/\mathcal R=\hbar/\Gamma=6.58$ ps.

These parameters are rough typical values for a small lateral GaAs dot in a strong in-plane field: 20 aF to each lead, 100 aF in total, level spacing 1 meV, 10 T, $|g|$ factor 0.44, 50 mK and 1 GHz. The effects left out of (2), each taken separately, have these sizes:

- **Geometric capacitance** adds $C_1/2=10$ aF. This is 4% of the peak magnitude but about a third of the capacitive maximum. Solving $255\,T(1-2T)+10=0$ moves the switch to $T=0.537$.
- **Temperature** ($k_BT_{\rm el}/\Gamma=0.043$) reduces the peak magnitude to 239 aF and puts the switch at a mean transmission of 0.488.
- **Frequency** ($\hbar\omega/\Gamma=0.041$) changes $-\mathrm{Im}\,Y/\omega$ on resonance to −254 aF.
- **The other spin level**, split off by 0.25 meV and treated as independent, adds about +9 aF when the first level is on resonance. Repulsion between the two spin states, ignored here, reduces this term by an uncertain amount. A mean field raises the empty level by about 0.8 meV and leaves below 1 aF. For a repulsion far above $\Gamma$ that picture is unreliable, and leaving the level unshifted while the first one is empty would only halve the term.
- **A neighbouring orbital level** of opposite parity, 1 meV above and treated as independent, moves the two switching detunings from ±0.050 meV to −0.045 and +0.056 meV. A level below shifts them the other way, and with one on each side the shifts nearly cancel, giving ±0.0505 meV.

A real dot strains the assumption of a single spin state. Its charging energy, $e^2/C=1.6$ meV with the total capacitance, is far above $\Gamma$. Unless a gate dominates the total capacitance, this goes with the neglect of the lead capacitances, since $C_1/2\ll e^2/(2\pi\Gamma)$ means $e^2/C_1\gg\pi\Gamma$. If both spin states are accessible, Coulomb blockade and Kondo correlations invalidate (2), and the independent-level estimate above does not size them. A direct lead-to-lead capacitance also adds its full value to $E$; 255 aF of it would cancel the resonant inductive signal. A gate at fixed potential carries no linear current under opposite bias of a symmetric dot, and leaves that admittance unchanged. If only one lead is driven, the gate does carry current and (2) no longer applies: with the capacitances above and no self-action of the level, the resonant value would be about −147 aF instead of −245 aF.

## 9. Numerical evidence

A sum over the Fermi sea of the driven level equation, with $u$ solved from current conservation, was compared with (12). It used $\omega=0.01\Gamma$, width fractions 0.5/0.5 and 0.3/0.7, and detunings 0, 0.2, 0.5 and 0.9 in units of $\Gamma$. The largest difference was $2\times10^{-4}$ of $1/(2\pi\Gamma)$.

A second test used (13) without assuming the Breit-Wigner form. In a non-interacting tight-binding chain of 801 sites, the two leads were suddenly shifted by opposite amounts while the level was held fixed, as the symmetry in section 5 requires. This tests the electron response, not the calculation of the well potential. The parameters were $\Gamma=0.1$ and $k_BT_{\rm el}=0.01$ in units of the hopping energy. The last two columns give $2\pi\Gamma E$.

| Detuning/$\Gamma$ | Mean $T$ | Chain | Thermal formula |
|---|---|---|---|
| 0 | 0.910 | −0.755 | −0.765 |
| 0.500 | 0.522 | −0.080 | −0.081 |
| 0.866 | 0.266 | +0.103 | +0.107 |

The differences are at most about 0.01 of the zero-temperature peak. The chain values are for a bias of $10^{-3}$ in hopping units, and their last digit depends on it: in the limit of zero bias the second and third rows become −0.078 and +0.104. The remaining differences grow with the ratio of $\Gamma$ to the band width, to 0.016 at the centre when $\Gamma$ and $k_BT_{\rm el}$ are doubled. This is consistent with the formula assuming widths independent of energy, which the chain meets only approximately. The middle row is inductive although its zero-temperature value is zero. Its mean transmission exceeds one half, and $\langle T^2\rangle\ge\langle T\rangle^2$ then forces $E<0$. At this temperature the thermal formula puts the switch at a detuning of $0.585\,\Gamma$ and a mean transmission of 0.448, which these rows do not test directly. The full set of values is in the numerical output below.

## Values computed for the example and the checks

```
Level width Gamma: 0.100 meV
Temperature: 0.050 K
Frequency: 1.00 GHz
Capacitance to each lead: 20.0 aF
Total dot capacitance: 100.0 aF
Orbital level spacing: 1.00 meV
In-plane field: 10.0 T, |g| factor: 0.44
Detuning (meV), T, density of states (1/meV), emittance (aF):
  0.0000  1.0000  6.3662  -254.99
  0.0250  0.8000  5.0930  -122.40
  0.0500  0.5000  3.1831  +0.00
  0.0866  0.2500  1.5915  +31.87
  0.1500  0.1000  0.6366  +20.40
  0.3000  0.0270  0.1721  +6.52
Resonant emittance: -254.99 aF
Resonant emittance: -4.3308e+04 e^2/Hartree
Resonant conductance e^2/h: 38.740 microsiemens
Resonant inductance: 169.90 nH
Delay time L/R: 6.582 ps
Neglected geometric term C1/2: 10.00 aF
T at sign change with geometric term: 0.5365
Thermal energy kT/Gamma: 0.0431
Resonant emittance at this temperature: -238.79 aF
Thermal mean T at sign change: 0.4882
Photon energy hbar*omega/Gamma: 0.0414
Resonant -Im(Y)/omega at this frequency: -254.13 aF
Zeeman splitting: 0.2547 meV
Other spin level, taken as independent, adds: +8.76 aF
Charging energy e^2/C: 1.602 meV
Sign-change detunings with neighbouring orbital level: -0.0454, 0.0556 meV
Sea-sum test, largest error / peak: 2.00e-04 (dimensionless)
Chain test: Gamma = 0.1 hopping, kT = 0.01 hopping
Detuning/Gamma, mean T, 2 pi Gamma E from chain, from formula:
  0.0000  0.9101  -0.7554  -0.7654
  0.5000  0.5223  -0.0802  -0.0810
  0.8660  0.2661  +0.1029  +0.1073
```
